# Helix pitch and conical phase of a cubic chiral magnet: limits and scaling

## Model and result

The magnetisation is $M_s\mathbf m$ with $|\mathbf m|=1$ and constant $M_s$. The energy density is

$$w=A(\nabla\mathbf m)^2+D\,\mathbf m\cdot(\nabla\times\mathbf m)-\mu_0M_s\mathbf H\cdot\mathbf m ,$$

with $(\nabla\mathbf m)^2=\sum_i|\partial_i\mathbf m|^2$, $A>0$ and $D\neq0$ of either sign. $\mathbf H=H\hat z$ with $H\ge0$ is the uniform internal field. Anisotropy and the stray field of the texture are left out until they are named below. Define

$$k=\frac{D/A}{2},\qquad L_D=\frac{2\pi}{|k|}=\frac{4\pi A}{|D|},\qquad \mu_0H_D=\frac{D^2}{2AM_s},\qquad h=\frac{H}{H_D}.$$

The results derived below are:

- At $H=0$ the ground state is a helix of period $L_D$ whose handedness is set by the sign of $D$.
- For $0<H<H_D$ it is a cone around the field with $\cos\theta=H/H_D$, unchanged period $L_D$ and constant susceptibility $\chi=M_s/H_D$.
- For $H\ge H_D$ it is uniform, with $\mathbf m=\hat z$.

## Dimensional analysis

The three coefficients $A$, $D$ and $\mu_0M_sH$ have dimensions energy/length, energy/length² and energy/length³. The first two fix a length $A/|D|$ and an energy density $D^2/A$. The third then enters through one dimensionless group, $\mu_0M_sH\,A/D^2=h/2$. Every length of the bulk ground state is therefore $A/|D|$ times a function of $h$, and every angle is a function of $h$ alone. The factors $4\pi$ and $1/2$ in $L_D$ and $H_D$ need the calculation that follows.

At fixed $A$ and $M_s$, $\mu_0H_D=8\pi^2(A/M_s)/L_D^2$, so halving the period quadruples the saturation field.

## Energy of the cone

Take

$$\mathbf m=(\sin\theta\cos qz,\ \sin\theta\sin qz,\ \cos\theta).$$

Then $(\nabla\mathbf m)^2=q^2\sin^2\theta$ and $\mathbf m\cdot(\nabla\times\mathbf m)=-q\sin^2\theta$, so

$$w=(Aq^2-Dq)\sin^2\theta-\mu_0M_sH\cos\theta .$$

The factor $\sin^2\theta$ multiplies the whole $q$-dependent part. The minimum therefore lies at $q=k$ for every cone angle with $\sin\theta\ne0$, which makes the pitch independent of field. With $D>0$ the helix is a right-handed screw. Inserting $q=k$ and $\mu_0M_sH=2Ahk^2$ gives

$$\frac{w}{Ak^2}=(\cos\theta-h)^2-(1+h^2) ,$$

which is stationary at $\cos\theta=h$, with the value $-(1+h^2)$. The second derivative with respect to $\cos\theta$ is positive, so this is a minimum.

## Why no other texture is lower

Let $\mathbf m$ be smooth and periodic in a box that holds whole periods of the helix. For any smooth vector field,

$$(\nabla\mathbf m)^2=(\nabla\cdot\mathbf m)^2+|\nabla\times\mathbf m|^2+\nabla\cdot[(\mathbf m\cdot\nabla)\mathbf m-\mathbf m\,\nabla\cdot\mathbf m].$$

The last term averages to zero over the box, and so does $\hat z\cdot(\nabla\times\mathbf m)$. Completing the square with a free constant $c$ gives the box average

$$\frac{\langle w\rangle}{Ak^2}=\frac{1}{k^2}\left\langle(\nabla\cdot\mathbf m)^2+|\nabla\times\mathbf m+k\mathbf m-kc\,\hat z|^2\right\rangle-1-c^2+2(c-h)\langle m_z\rangle .$$

- **$h\le1$:** choose $c=h$. The squares are non-negative, so $\langle w\rangle\ge-Ak^2(1+h^2)$. The cone reaches this bound.
- **$h\ge1$:** choose $c=1$. Since $m_z\le1$, $\langle w\rangle\ge-2Ahk^2$. The uniform state reaches this bound.

At $h=0$ equality demands $\nabla\times\mathbf m=-k\mathbf m$, hence $\mathbf m\cdot(\nabla\times\mathbf m)=-k$ everywhere: one handedness. The direction of the helix axis is free at $h=0$.

## Small and large field

From $\theta=\arccos h$:

- **Weak field, $h\ll1$:** $\theta=\pi/2-h-h^3/6-\dots$ The magnetisation $M_sh$ has no cubic correction, although the angle has one.
- **Near saturation, $1-h\ll1$:** $\theta=s\,(2+s^2/3+\dots)$ with $s=\sqrt{(1-h)/2}$. The cone closes with a square root while its period stays at $L_D$.
- **Above saturation:** $\theta=0$, and the differential susceptibility drops from $\chi$ to zero.

## Each parameter at fixed values of the others

For $H>0$ the condition $h=1$ can be read as a crossover in any of the four parameters.

| Varied | Crossover value | Cone exists for | $\cos\theta$ in the cone |
|---|---|---|---|
| $H$ | $H_D$ | $H<H_D$ | $H/H_D$ |
| $D$ | $D_*=\sqrt{2\mu_0M_sHA}$ | $\lvert D\rvert>D_*$ | $(D_*/D)^2$ |
| $A$ | $A_*=D^2/(2\mu_0M_sH)$ | $A<A_*$ | $A/A_*$ |
| $M_s$ | $M_*=D^2/(2\mu_0HA)$ | $M_s<M_*$ | $M_s/M_*$ |

For $|D|\gg D_*$ the cone is nearly a flat helix, with $\pi/2-\theta\approx(D_*/D)^2$. Just above $D_*$ it opens as $\theta\approx2\sqrt{|D|/D_*-1}$. The laws for small $A$ or $M_s$, and for either one close to its crossover, follow from the weak-field and near-saturation expansions with $h=A/A_*$ or $h=M_s/M_*$.

## Helix axis held perpendicular to the field

Let a pinning term hold the axis along $z$ while the field points along $x$. Take $\mathbf m=(\cos\varphi,\sin\varphi,0)$ with $\varphi$ a function of $u=kz$. Then

$$\frac{w}{Ak^2}=\varphi'^2-2(\varphi'+h\cos\varphi),\qquad \varphi''=h\sin\varphi .$$

**Weak field.** To first order in $h$, $\varphi=pu-(h/p^2)\sin pu$. The mean energy to order $h^2$ is

$$\frac{\langle w\rangle}{Ak^2}=p^2-2p-\frac{h^2}{2p^2}.$$

Its minimum is at $p\approx1-h^2/2$, so the period grows to $L_D(1+h^2/2)$. The energy becomes $-Ak^2(1+h^2/2)$ and the susceptibility is $\chi/2$, half that of the cone.

**Strong field.** Measured from the uniform state, one full turn costs at least

$$\int_0^{2\pi}4\sqrt h\,\sin(\varphi/2)\,d\varphi-4\pi=4(4\sqrt h-\pi)$$

in units of $A|k|$ per unit area. An isolated turn with $\varphi'=2\sqrt h\sin(\varphi/2)$ attains this value. Within this family the texture therefore unwinds at $h=(\pi/4)^2$, below the saturation field of the cone.

**Reorientation.** Let the perpendicular axis be favoured by a field-independent energy density $K_p\ll Ak^2$. The cone gains $Ah^2k^2/2$ over the perpendicular helix, so these two orientations have equal energy at

$$h_r=\sqrt{\frac{K_p}{Ak^2/2}} .$$

## Short periods: the lattice

Consider a simple cubic lattice of unit spins with spacing $a$ and a cone along a cubic axis. Successive layers turn by $\delta$. With exchange $J=2Aa$ and chiral coupling $D_b=Da^2$ per bond, the energy per site relative to the uniform state in zero field is

$$e=\sin^2\theta\,[J(1-\cos\delta)-D_b\sin\delta]-\mu_0M_sa^3H\cos\theta .$$

These couplings reproduce the continuum energy for small $\delta$. For $D>0$ put $r=D_b/J=ka$. Minimising over $\delta$ and then over $\theta$ gives

$$\tan\delta=r,\qquad L=\frac{2\pi a}{\arctan r},\qquad \frac{H_{\rm sat}}{H_D}=\frac{2(\sqrt{1+r^2}-1)}{r^2}.$$

- **$r\ll1$:** $L\approx L_D(1+r^2/3)$ and $H_{\rm sat}\approx H_D(1-r^2/4)$.
- **$r\gg1$:** $L\approx4a[1+2/(\pi r)]$ and $H_{\rm sat}\approx H_D(2/r)(1-1/r)$.

The crossover $r=1$ lies at $L_D=2\pi a$. The period stops shrinking in proportion to $A/D$ and tends to four layers.

## Stray field: a film with normal field

Take an infinitely wide film with its normal along $z$, an applied field $H_0\hat z$, and textures that depend on $z$ alone. The stray field is $-M_sm_z\hat z$ and adds $\mu_0M_s^2m_z^2/2$ to $w$. The pitch condition $q=k$ is unchanged, and minimising over $\cos\theta$ gives

$$\cos\theta=\frac{H_0}{H_D+M_s},\qquad \chi_{\rm film}=\frac{M_s}{H_D+M_s}=\frac{\chi}{1+\chi},$$

up to saturation at $H_0=H_D+M_s$.

- **$\chi\ll1$:** $\chi_{\rm film}\approx\chi-\chi^2$. The chiral energy sets the response.
- **$\chi\gg1$:** $\chi_{\rm film}\approx1-1/\chi$. The film shape sets it.

The crossover $\chi=1$ lies at the period $L_\times=2\pi\sqrt{A/(\mu_0M_s^2/2)}$, because $\chi=(L_D/L_\times)^2$.

## Numbers for a model of FeGe

The period is set to 70 nm. The stiffness $A=$ 10⁻¹¹ J/m, the magnetisation $M_s=$ 4 × 10⁵ A/m and the pinning energy $K_p=$ 100 J/m³ are assumed model parameters. The period fixes $|D|$ but not its sign. The layer spacing $a$ is set to the lattice constant of FeGe, 4.6995 Å at 295 K (Wilhelm 2007). The example field is $\mu_0H=$ 0.1 T.

| Quantity | Value in the model |
|---|---|
| $\lvert D\rvert=4\pi A/L_D$ | 0.00180 J/m² |
| Helix energy gain $Ak^2$ | 8.06 × 10⁴ J/m³ |
| $\mu_0H_D$ | 0.403 T |
| $\chi=M_s/H_D$ | 1.25 |
| Cone angle at the example internal field | 75.6° |
| $D_*$ at that field | 8.94 × 10⁻⁴ J/m² |
| $A_*$ at that field | 4.03 × 10⁻¹¹ J/m |
| $M_*$ at that field | 1.61 × 10⁶ A/m |
| Unwinding field, perpendicular axis | 0.248 T |
| Reorientation field $h_r\mu_0H_D$ | 0.0201 T |
| Lattice parameter $r=2\pi a/L_D$ | 0.0422 |
| Lattice correction to the period | 0.0415 nm |
| Crossover period $L_\times$ | 62.7 nm |
| Film saturation field $\mu_0(H_D+M_s)$ | 0.905 T |
| $\cos\theta$ in the film, example field applied | 0.110 |

The lattice correction is less than a thousandth of the period. The model's period exceeds $L_\times$, so in a normal field the film shape contributes more to the saturation field than the chiral energy does. The reorientation field is below a tenth of $H_D$, so the weak-field comparison that gave it applies with the assumed $K_p$.